# Why a Gaussian Threshold Fit Does Not Validate Memory Failure Tails: a program that tests the result

```python
# RESULT UNDER TEST: a Gaussian fit that is good within three standard deviations
# can misjudge a six-sigma memory failure probability by orders of magnitude.
# Threshold part V = v0(L) * sum_i u_i - R(L), in mV.
# u_i = 1 - depth/W is uniform on (0,1) for each Poisson-placed acceptor;
# v0 = q/(Cox*area); R(L) = R0/cosh(L/(2*ell)) is short-channel roll-off.
# Lengths are nm, potentials mV; silicon parameters are rough typical values.
import numpy as np
from scipy import constants as sc
from scipy.linalg import solveh_banded
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve
from scipy.special import ai_zeros
from scipy.stats import norm

rng = np.random.default_rng(12345)
L0, width, W, tox = 35.0, 40.0, 15.0, 1.5
doping_cm3, psi, R0 = 3e18, 1000.0, 600.0
eps_s, eps_ox, temperature = 11.7, 3.9, 300.0
density = doping_cm3 * 1e-21
charge_scale = sc.e / sc.epsilon_0 * 1e12       # mV nm
kT = sc.k * temperature / sc.e * 1e3            # mV
slope_factor = 1 + (eps_s / W) / (eps_ox / tox)


def count(L):
    return density * L * width * W


def unit_shift(L):
    return charge_scale * tox / (eps_ox * L * width)


lam, v0 = count(L0), unit_shift(L0)

# ---------- electrostatics: finite differences against formulas ----------


def layer_matrices(h):
    nox, nsi = round(tox / h), round(W / h)
    eps = np.r_[np.full(nox, eps_ox), np.full(nsi, eps_s)]
    stiff = (np.diag(eps[:-1] + eps[1:]) - np.diag(eps[1:-1], 1)
             - np.diag(eps[1:-1], -1)) / h
    mass = (eps[:-1] + eps[1:]) * h / 2
    return stiff, mass, nox


def surface_response(k, depth):
    k = np.maximum(k, 1e-6)
    return (np.sinh(k * (W - depth)) / np.sinh(k * W)
            / (eps_s * k / np.tanh(k * W) + eps_ox * k / np.tanh(k * tox)))


h = 0.05
stiff, mass, nox = layer_matrices(h)
for depth in (3.0, 9.0):
    load = np.zeros(len(mass))
    load[nox - 1 + round(depth / h)] = 1
    flat = np.linalg.solve(stiff, load)[nox - 1]
    # gate shift = surface shift divided by the capacitive divider
    assert abs(flat * slope_factor * eps_ox / tox - (1 - depth / W)) < 1e-8
    wave = np.linalg.solve(stiff + 0.3**2 * np.diag(mass), load)[nox - 1]
    assert abs(wave / surface_response(0.3, depth) - 1) < 1e-3

mode_k = brentq(lambda k: eps_s / np.tan(k * W) + eps_ox / np.tan(k * tox),
                np.pi / (2 * W), 0.99999 * np.pi / W)
ell = 1 / mode_k


def rolloff(L):
    return R0 / np.cosh(L / (2 * ell))


def mid_channel(L, h=0.25):
    stiff, mass, nox = layer_matrices(h)
    ny = round(L / h) - 1
    lateral = diags([-np.ones(ny - 1), 2 * np.ones(ny), -np.ones(ny - 1)],
                    [-1, 0, 1]) / h**2
    system = kron(stiff, identity(ny)) + kron(diags(mass), lateral)
    wall = np.minimum(np.arange(1, len(mass) + 1) / nox, 1.0)
    load = np.zeros((len(mass), ny))
    load[:, 0] = load[:, -1] = mass * wall / h**2
    answer = spsolve(system.tocsc(), load.ravel()).reshape(len(mass), ny)
    return answer[nox - 1, ny // 2]


mid = {L: mid_channel(L) for L in (25.0, 35.0, 45.0)}
mode_error = max(abs(mid[L] / mid[L0] * rolloff(L0) / rolloff(L) - 1)
                 for L in (25.0, 45.0))
assert mode_error < 0.03       # higher lateral modes are neglected
wall_amplitude = mid[L0] * np.cosh(L0 / (2 * ell))

# ---------- dopant distribution: recursion with positive terms only ----------
m = 100


def dopant_law(mean_count):
    weights = np.full(m + 1, 1 / m)
    weights[[0, -1]] /= 2
    size = int(m * (mean_count / 2 + 12 * np.sqrt(mean_count / 3)))
    kernel = (mean_count * np.arange(1, m + 1) * weights[1:])[::-1].copy()
    padded = np.zeros(m + size)
    padded[m] = np.exp(-mean_count * (1 - weights[0]))
    for j in range(1, size):
        padded[m + j] = kernel.dot(padded[j:j + m]) / j
    return padded[m:]


def two_tails(prob):
    lower = np.cumsum(prob) - prob / 2
    upper = np.cumsum(prob[::-1])[::-1] - prob / 2
    return lower, upper


def log_interp(x, positions, tail, left, right):
    return np.exp(np.interp(x, positions, np.log(np.maximum(tail, 1e-300)),
                            left=left, right=right))


def transform(s):
    value = np.expm1(s) / s
    first = (np.exp(s) - value) / s
    second = (np.exp(s) - 2 * first) / s
    return value, first, second


def tilted_tail(x, s, K, K2):
    return np.exp(K - s * x + s * s * K2 / 2 + norm.logsf(s * np.sqrt(K2)))


g = dopant_law(lam)
positions = np.arange(len(g)) / m
assert abs(g.sum() - 1) < 1e-9
mean_s = np.dot(g, positions)
central = [np.dot(g, (positions - mean_s)**p) for p in (2, 3, 4)]
cumulants = [central[0], central[1], central[2] - 3 * central[0]**2]
for n, value in zip((2, 3, 4), cumulants):
    assert abs(value / (lam / (n + 1)) - 1) < 2e-3
sigma_s = np.sqrt(lam / 3)
gamma = (lam / 4) / sigma_s**3
kurt = (lam / 5) / sigma_s**4
lower_s, upper_s = two_tails(g)
tilt_errors = []
for z in (3.0, 4.5, 6.0):
    x = lam / 2 + z * sigma_s
    s = brentq(lambda q: lam * transform(q)[1] - x, 1e-3, 5)
    a, b, c = transform(s)
    estimate = tilted_tail(x, s, lam * (a - 1), lam * c)
    direct = log_interp(x, positions, upper_s, 0, -700)
    tilt_errors.append(estimate / direct - 1)
    assert abs(tilt_errors[-1]) < 0.05      # skew left in the tilted law
tail_tilt = s

# The remainder after the quartic term must be fifth order.
remainders = []
for z in (0.25, 0.5):
    x = lam / 2 + z * sigma_s
    s = brentq(lambda q: lam * transform(q)[1] - x, 1e-3, 2, xtol=1e-13)
    exponent = lam * (transform(s)[0] - 1) - s * x
    series = -z**2 / 2 + gamma * z**3 / 6 + (kurt - 3 * gamma**2) * z**4 / 24
    remainders.append(abs(exponent - series))
order = np.log2(remainders[1] / remainders[0])
assert abs(order - 5) < 0.25

# Difference of two independent, identical transistors.
pair = np.convolve(g, g[::-1])
pair_x = (np.arange(len(pair)) - len(g) + 1) / m
pair_limit = 6 * np.sqrt(2) * sigma_s
pair_tail = log_interp(pair_limit, pair_x, two_tails(pair)[1], 0, -700)
s = brentq(lambda q: lam * (transform(q)[1] - transform(-q)[1])
           - pair_limit, 1e-3, 5)
plus, minus = transform(s), transform(-s)
pair_estimate = tilted_tail(pair_limit, s, lam * (plus[0] + minus[0] - 2),
                            lam * (plus[2] + minus[2]))
assert abs(pair_estimate / pair_tail - 1) < 0.05

# ---------- combine dopants with gate-length variation ----------
lengths = np.arange(19.0, 51.01, 0.5)
voltage = np.arange(-200.0, 400.1, 0.5)
cond_lower, cond_upper = [], []
for L in lengths:
    prob = dopant_law(count(L))
    low, high = two_tails(prob)
    pos = np.arange(len(prob)) / m
    needed = (voltage + rolloff(L)) / unit_shift(L)
    cond_lower.append(log_interp(needed, pos, low, -700, 0))
    cond_upper.append(log_interp(needed, pos, high, 0, -700))
cond_lower, cond_upper = np.array(cond_lower), np.array(cond_upper)


def length_weights(sd):
    if sd == 0:
        weights = (lengths == L0).astype(float)
    else:
        weights = np.exp(-0.5 * ((lengths - L0) / sd)**2)
    return weights / weights.sum()


def analyse(sd):
    w = length_weights(sd)
    low, high = w @ cond_lower, w @ cond_upper
    z = np.linspace(-3, 3, 601)
    quantile = np.interp(norm.cdf(z), low, voltage)
    fit_w = norm.pdf(z)
    slope, centre = np.polyfit(z, quantile, 1, w=np.sqrt(fit_w))
    average = np.average(quantile, weights=fit_w)
    R2 = 1 - (np.dot(fit_w, (quantile - centre - slope * z)**2)
              / np.dot(fit_w, (quantile - average)**2))
    probabilities = {}
    for q in (-6, -3, 3, 6):
        tail = low if q < 0 else high
        probabilities[q] = log_interp(centre + q * slope, voltage, tail,
                                      -700, -700)
    mu = unit_shift(lengths) * count(lengths) / 2 - rolloff(lengths)
    var = unit_shift(lengths)**2 * count(lengths) / 3
    third = unit_shift(lengths)**3 * count(lengths) / 4
    shift = mu - w @ mu
    total_sd = np.sqrt(w @ (var + shift**2))
    parts = np.array([w @ third, w @ shift**3, 3 * (w @ (shift * var))])
    parts /= total_sd**3
    p, v = np.diff(low), (voltage[1:] + voltage[:-1]) / 2
    numeric_mean = p @ v
    numeric_sd = np.sqrt(p @ (v - numeric_mean)**2)
    numeric_skew = p @ (v - numeric_mean)**3 / numeric_sd**3
    assert abs(numeric_skew - parts.sum()) < 2e-3
    return dict(low=low, high=high, centre=centre, slope=slope, R2=R2,
                prob=probabilities, parts=parts, skew=parts.sum(), w=w)


cases = {sd: analyse(sd) for sd in (0, 1, 2)}
dopants, combined = cases[0], cases[2]
assert dopants["R2"] > 0.99 and dopants["prob"][3] / norm.sf(3) < 2.5
assert dopants["prob"][6] / norm.sf(6) > 20
assert dopants["prob"][-6] / norm.sf(6) < 0.2
assert combined["prob"][-6] / norm.sf(6) > 3
assert combined["parts"][1] < 0 and combined["parts"][2] < 0

# Explicit dopants and gate lengths, sampled preferentially near failure.
failed_length, sampling_errors = {}, {}
for side in (-6, 6):
    limit = combined["centre"] + side * combined["slope"]
    conditional = cond_lower if side < 0 else cond_upper
    weights = combined["w"] * conditional[:, np.argmin(abs(voltage - limit))]
    L_star = np.dot(weights, lengths) / weights.sum()
    failed_length[side] = L_star
    needed = (limit + rolloff(L_star)) / unit_shift(L_star)
    theta = brentq(lambda q: count(L_star) * transform(q)[1] - needed, -9, 5.1)
    trials, sample_sd = 100000, 2.8
    L = rng.normal(L_star, sample_sd, trials)
    number = rng.poisson(count(L) * transform(theta)[0])
    u = np.log1p(rng.random(number.sum()) * np.expm1(theta)) / theta
    total = np.bincount(np.repeat(np.arange(trials), number), weights=u,
                        minlength=trials)
    log_weight = (norm.logpdf(L, L0, 2) - norm.logpdf(L, L_star, sample_sd)
                  - theta * total + count(L) * (transform(theta)[0] - 1))
    V = unit_shift(L) * total - rolloff(L)
    failed = V < limit if side < 0 else V > limit
    score = np.exp(log_weight) * failed
    estimate, error = score.mean(), score.std() / np.sqrt(trials)
    expected = combined["prob"][side]
    assert error < 0.1 * estimate
    assert abs(estimate - expected) < 5 * error + 0.005 * expected
    sampling_errors[side] = error / estimate

# ---------- what normality tests see in samples of 1000 devices ----------
devices, repeats = 1000, 1000


def test_statistics(samples):
    x = samples - samples.mean(axis=1, keepdims=True)
    x /= x.std(axis=1, keepdims=True)
    skew = (x**3).mean(axis=1)
    F = norm.cdf(np.sort(x, axis=1))
    rank = np.arange(1, devices + 1) / devices
    distance = np.maximum(rank - F, F - rank + 1 / devices).max(axis=1)
    return distance, skew


null_distance, null_skew = test_statistics(rng.normal(size=(repeats, devices)))
assert abs(null_skew.std() / np.sqrt(6 / devices) - 1) < 0.12
critical = np.quantile(null_distance, 0.95), np.quantile(abs(null_skew), 0.95)
power = {}
for sd in (0, 2):
    draw = np.interp(rng.random((repeats, devices)), cases[sd]["low"], voltage)
    distance, skew = test_statistics(draw)
    power[sd] = ((distance > critical[0]).mean(),
                 (abs(skew) > critical[1]).mean())

# ---------- neglected lateral potential: a resistor network ----------
ny, nw = int(L0), int(width)
ky = 2 * np.pi * np.fft.fftfreq(ny)
kw = 2 * np.pi * np.fft.fftfreq(nw)
kk = np.hypot(ky[:, None], kw[None, :])


def network(phi):
    c = np.exp(-phi / kT)
    along = np.exp(-(phi[:-1] + phi[1:]) / (2 * kT))
    across = np.exp(-(phi + np.roll(phi, -1, axis=1)) / (2 * kT))
    diagonal = across + np.roll(across, 1, axis=1)
    diagonal[:-1] += along
    diagonal[1:] += along
    diagonal[0] += 2 * c[0]
    diagonal[-1] += 2 * c[-1]
    band = np.zeros((nw + 1, ny * nw))
    band[0] = diagonal.ravel()
    side = -across.copy()
    side[:, -1] = 0
    band[1] = side.ravel()
    band[nw - 1, ::nw] = -across[:, -1]
    band[nw, :-nw] = -along.ravel()
    load = np.zeros((ny, nw))
    load[0] = 2 * c[0]
    potential = solveh_banded(band, load.ravel(), lower=True).reshape(ny, nw)
    G = np.sum(2 * c[-1] * potential[-1])
    strips = 1 / (2 * c[0]) + np.sum(1 / along, axis=0) + 1 / (2 * c[-1])
    lower = np.sum(1 / strips)
    upper = 1 / (1 / np.sum(2 * c[0]) + np.sum(1 / along.sum(axis=1))
                 + 1 / np.sum(2 * c[-1]))
    assert lower * (1 - 1e-7) <= G <= upper * (1 + 1e-7)
    return G


assert abs(network(np.zeros((ny, nw))) - nw / ny) < 1e-9
plane, percolating = [], []
for _ in range(300):
    number = rng.poisson(lam)
    depth = W * rng.random(number)
    y, x = L0 * rng.random(number), width * rng.random(number)
    amplitude = surface_response(kk[None], depth[:, None, None])
    coefficient = np.einsum("iab,ia,ib->ab", amplitude,
                            np.exp(-1j * y[:, None] * ky),
                            np.exp(-1j * x[:, None] * kw))
    phi = np.fft.ifft2(coefficient).real * charge_scale
    average = phi.mean()
    G = network(phi - average)
    linear = v0 * np.sum(1 - depth / W)
    assert abs(slope_factor * average - linear) < 1e-3
    plane.append(linear)
    percolating.append(slope_factor * (average - kT * np.log(G * ny / nw)))
plane, percolating = np.array(plane), np.array(percolating)
percolation_ratio = percolating.std() / plane.std()

# ---------- other limits of the model ----------
a, b, c = transform(tail_tilt)
bend_unit = charge_scale * W / (eps_s * L0 * width)
nominal_bend = bend_unit * lam / 2
tail_bend = bend_unit * lam * (a - b)
bend_sd = bend_unit * np.sqrt(lam * (a - 2 * b + c))
assert tail_bend < psi
surface_field = (psi / W + charge_scale * density * W / (2 * eps_s)) * 1e6
mass_normal = 0.92 * sc.m_e
zero_point = (-ai_zeros(1)[0][0] * (sc.hbar**2 / (2 * mass_normal))**(1 / 3)
              * (sc.e * surface_field)**(2 / 3) / sc.e * 1e3)
quantum_gain = (slope_factor * (2 / 3) * zero_point * 1e-3 / surface_field
                * eps_ox / (eps_s * tox * 1e-9))
temperature_slope = slope_factor * ((psi - 1120) / temperature
                                    - 3 * sc.k / sc.e * 1e3)
drain_shift = slope_factor * wall_amplitude * 500 / np.cosh(L0 / (2 * ell))
oxide_field = surface_field * eps_s / eps_ox / 1e8
transparency = np.exp(-2 * tox * 1e-9 * np.sqrt(2 * 0.5 * sc.m_e
                                             * 3.1 * sc.e) / sc.hbar)

# ---------- numbers for the text ----------
print(f"gate length, width: {L0:.0f}, {width:.0f} nm")
print(f"depleted layer, oxide: {W:.0f}, {tox:.1f} nm")
print(f"doping: {doping_cm3:.1e} cm^-3")
print(f"surface potential: {psi/1000:.1f} V; temperature: {temperature:.0f} K")
print(f"relative permittivities Si, oxide: {eps_s}, {eps_ox}")
print(f"mean dopant count: {lam:.1f}")
print(f"largest shift per dopant v0: {v0:.3f} mV")
print(f"dopant threshold sd: {v0*sigma_s:.2f} mV")
print(f"dopant skewness, excess kurtosis: {gamma:.4f}, {kurt:.4f}")
print(f"lateral scale length: {ell:.3f} nm")
print(f"roll-off amplitude, value at L0: {R0:.0f}, {rolloff(L0):.2f} mV")
print(f"largest one-mode ratio error, uniform junction, 25 and 45 nm: {100*mode_error:.2f} %")
print("tilt errors against the gridded law at 3, 4.5, 6 sd: "
      + ", ".join(f"{100*x:.2f}" for x in tilt_errors) + " %")
print(f"order of series remainder: {order:.2f}")
print(f"Gaussian one-sided tail at 3: {norm.sf(3):.4e}")
print(f"Gaussian one-sided tail at 6: {norm.sf(6):.4e}")
for sd, case in cases.items():
    print(f"length sd {sd} nm: fit centre {case['centre']:.2f} mV,"
          f" sd {case['slope']:.2f} mV")
    print(f"  fit R^2 {case['R2']:.5f}, skewness {case['skew']:.4f}")
    print("  true/Gaussian at -3, +3: "
          + ", ".join(f"{case['prob'][q]/norm.sf(3):.3f}" for q in (-3, 3)))
    print("  true/Gaussian at -6, +6: "
          + ", ".join(f"{case['prob'][q]/norm.sf(6):.3g}" for q in (-6, 6)))
print("skew parts at 2 nm (dopant, barrier, covariance): "
      + ", ".join(f"{x:.4f}" for x in combined["parts"]))
print(f"mean failed gate length at -6, +6 (2 nm case):"
      f" {failed_length[-6]:.2f}, {failed_length[6]:.2f} nm")
print(f"sampling errors at -6, +6: {100*sampling_errors[-6]:.2f},"
      f" {100*sampling_errors[6]:.2f} %")
cells = 2**27
print(f"array size: {cells} cells")
print(f"high-side failures, Gaussian: {cells*norm.sf(6):.3f}")
print(f"high-side failures, dopants only: {cells*dopants['prob'][6]:.2f}")
print(f"pair mismatch true/Gaussian at +6: {pair_tail/norm.sf(6):.3f}")
for sd in (0, 2):
    print(f"detection, {devices} devices, length sd {sd} nm:"
          f" distance {100*power[sd][0]:.1f} %, skew {100*power[sd][1]:.1f} %")
print(f"devices for dopant skew = 3 standard errors: {54/gamma**2:.0f}")
print(f"percolation/plane-average sd: {percolation_ratio:.3f}")
print(f"percolation mean shift: {(percolating-plane).mean():.2f} mV")
print(f"percolation correlation: {np.corrcoef(plane, percolating)[0,1]:.3f}")
print(f"dopant band bending, nominal/tail:"
      f" {nominal_bend:.0f}/{tail_bend:.0f} mV")
print(f"tail depletion margin in the tilted law: {(psi-tail_bend)/bend_sd:.2f} sd")
print(f"surface field: {surface_field/1e8:.2f} MV/cm")
print(f"quantum zero-point energy: {zero_point:.0f} meV")
print(f"first-order quantum increase of dopant sd: {100*quantum_gain:.0f} %")
print(f"temperature shift at fixed flat band and band gap: {temperature_slope:.2f} mV/K")
print(f"gate-referred mid-channel shift at 1 V drain bias: {drain_shift:.0f} mV")
print(f"channel fraction within ell of junctions: {2*ell/L0:.2f}")
print(f"oxide field: {oxide_field:.2f} MV/cm")
print(f"rough oxide tunnelling transparency: {transparency:.1e}")
print("all assertions hold")
```

Running it gives:

```
gate length, width: 35, 40 nm
depleted layer, oxide: 15, 1.5 nm
doping: 3.0e+18 cm^-3
surface potential: 1.0 V; temperature: 300 K
relative permittivities Si, oxide: 11.7, 3.9
mean dopant count: 63.0
largest shift per dopant v0: 4.971 mV
dopant threshold sd: 22.78 mV
dopant skewness, excess kurtosis: 0.1637, 0.0286
lateral scale length: 6.024 nm
roll-off amplitude, value at L0: 600, 65.51 mV
largest one-mode ratio error, uniform junction, 25 and 45 nm: 0.85 %
tilt errors against the gridded law at 3, 4.5, 6 sd: 1.76, 1.27, 0.94 %
order of series remainder: 4.96
Gaussian one-sided tail at 3: 1.3499e-03
Gaussian one-sided tail at 6: 9.8659e-10
length sd 0 nm: fit centre 91.07 mV, sd 22.77 mV
  fit R^2 0.99867, skewness 0.1637
  true/Gaussian at -3, +3: 0.390, 1.811
  true/Gaussian at -6, +6: 1.65e-06, 60.4
length sd 1 nm: fit centre 90.85 mV, sd 23.42 mV
  fit R^2 0.99918, skewness 0.1289
  true/Gaussian at -3, +3: 0.510, 1.636
  true/Gaussian at -6, +6: 0.00111, 34.7
length sd 2 nm: fit centre 90.20 mV, sd 25.33 mV
  fit R^2 0.99997, skewness 0.0184
  true/Gaussian at -3, +3: 1.034, 1.173
  true/Gaussian at -6, +6: 7.21, 5.91
skew parts at 2 nm (dopant, barrier, covariance): 0.1201, -0.0407, -0.0610
mean failed gate length at -6, +6 (2 nm case): 25.91, 37.03 nm
sampling errors at -6, +6: 0.89, 0.97 %
array size: 134217728 cells
high-side failures, Gaussian: 0.132
high-side failures, dopants only: 8.00
pair mismatch true/Gaussian at +6: 1.902
detection, 1000 devices, length sd 0 nm: distance 27.0 %, skew 57.5 %
detection, 1000 devices, length sd 2 nm: distance 5.6 %, skew 6.7 %
devices for dopant skew = 3 standard errors: 2016
percolation/plane-average sd: 1.007
percolation mean shift: -5.57 mV
percolation correlation: 0.972
dopant band bending, nominal/tail: 522/724 mV
tail depletion margin in the tilted law: 3.22 sd
surface field: 1.01 MV/cm
quantum zero-point energy: 176 meV
first-order quantum increase of dopant sd: 33 %
temperature shift at fixed flat band and band gap: -0.86 mV/K
gate-referred mid-channel shift at 1 V drain bias: 52 mV
channel fraction within ell of junctions: 0.34
oxide field: 3.04 MV/cm
rough oxide tunnelling transparency: 4.9e-09
all assertions hold
```
